# A straight direct-gap Tauc plot and the gap of beta-FeSi2: a program that tests the result

```python
"""
Result under test: a straight direct-gap Tauc plot, (alpha*E)^2 against E, does
not prove that the direct edge is the fundamental gap. Synthetic absorption is
    alpha*E = A_d sqrt(E-E_d) + A_i [(N+1)(E-E_i-W)^2 + N(E-E_i+W)^2],
each term being zero below its onset.
E: photon energy (eV); alpha: absorption coefficient (1/cm); E_d, E_i: direct
and indirect gaps; W: phonon energy; N: Bose occupation; x = E-E_d.
Parameters are round model values in the rough regime of beta-FeSi2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(7)
q_e, m_e, hbar, c_light = sc.e, sc.m_e, sc.hbar, sc.c
E_d, E_i, W, T = 0.87, 0.80, 0.030, 300.0
n_ref, mu, E_P = 5.3, 0.40, 2.0
A_i = 1.0e4
d_film, d_crystal = 300e-7, 100e-4      # cm
depth_error = 0.01                      # film: smallest visible alpha*d
crystal_error = 0.005                   # crystal: rms error of alpha*d
noise = 0.02                            # film: relative rms error of alpha
kT = sc.k * T / q_e


def bose(temperature):
    return 1 / np.expm1(W * q_e / (sc.k * temperature))


N = bose(T)

# Direct amplitude from the Gaussian formula, evaluated in cgs units
e_esu = q_e * c_light * 10
erg_eV = q_e * 1e7
h_cgs, m_cgs, c_cgs = hbar * 1e7, m_e * 1e3, c_light * 100
A_d = (e_esu**2 * h_cgs * E_P * erg_eV / (n_ref * c_cgs * m_cgs)
       * (2 * mu * m_cgs / h_cgs**2)**1.5) / np.sqrt(erg_eV)


def direct(E):
    return A_d * np.sqrt(np.maximum(E - E_d, 0))


def indirect(E, gap=E_i):
    return A_i * ((N + 1) * np.maximum(E - gap - W, 0)**2
                  + N * np.maximum(E - gap + W, 0)**2)


def line_fit(x, y):
    """Root of the least-squares line, its slope, and R squared."""
    slope, offset = np.polyfit(x, y, 1)
    res = y - slope * x - offset
    return -offset / slope, slope, 1 - np.sum(res**2) / np.sum((y - y.mean())**2)


# Test: direct law by counting states of an anisotropic edge, with an SI rate
h2m = hbar**2 / m_e / q_e * 1e20        # eV angstrom^2
masses = (0.32, 0.40, 0.50)
assert abs(np.prod(masses)**(1 / 3) - mu) < 1e-12
n_k = 180
k_max = np.sqrt(2 * max(masses) * 0.125 / h2m)
k = (np.arange(n_k) + 0.5) * k_max / n_k
ex, ey, ez = [h2m * k**2 / (2 * m) for m in masses]
pair_energy = ex[:, None, None] + ey[None, :, None] + ez[None, None, :]
count_error = 0.0
for lo, hi in ((0.02, 0.03), (0.06, 0.07), (0.11, 0.12)):
    count = np.count_nonzero((pair_energy >= lo) & (pair_energy < hi))
    J = 2 * 8 * count * (k_max / n_k)**3 / (2 * np.pi)**3 / (hi - lo)
    J_SI = J * 1e30 / q_e
    omega = (E_d + (lo + hi) / 2) * q_e / hbar
    p_squared = m_e * E_P * q_e / 2
    field = 1.0
    rate = (2 * np.pi / hbar * (q_e * field / (2 * m_e * omega))**2
            * p_squared * J_SI)
    flux = n_ref * sc.epsilon_0 * c_light * field**2 / 2
    alphaE = hbar * omega * rate / flux * hbar * omega / q_e / 100
    formula = A_d * (2 / 3) * (hi**1.5 - lo**1.5) / (hi - lo)
    count_error = max(count_error, abs(alphaE / formula - 1))
assert count_error < 0.01
del pair_energy

# Test: convolution of two band densities gives the quadratic indirect law
for w in (0.02, 0.07, 0.15):
    value = quad(lambda u: np.sqrt(max(u * (w - u), 0)), 0, w)[0]
    assert abs(value / (np.pi * w**2 / 8) - 1) < 1e-5

# Film Tauc plot, without noise
x = np.linspace(0.02, 0.12, 51)
E = E_d + x
pure = direct(E)
mixed = pure + indirect(E)
root_pure, _, R2_pure = line_fit(x, pure**2)
root_mix, _, R2_mix = line_fit(x, mixed**2)
assert abs(root_pure) < 1e-10 and R2_mix > 0.9995
assert 0 < root_mix < 0.003

# Test: intercept formula against a real fit on a dense grid
xl, xh = x[0], x[-1]
L, mid = xh - xl, (xl + xh) / 2


def delta(t):
    I = indirect(E_d + t)
    return 2 * np.sqrt(t) * I / A_d + (I / A_d)**2


mean_delta = quad(delta, xl, xh)[0] / L
Q = 12 / L**3 * quad(lambda t: (t - mid) * delta(t), xl, xh)[0]
root_formula = (mid * Q - mean_delta) / (1 + Q)
x_dense = np.linspace(xl, xh, 4001)
dense = direct(E_d + x_dense) + indirect(E_d + x_dense)
root_dense = line_fit(x_dense, dense**2)[0]
assert abs(root_formula / root_dense - 1) < 0.01

# Moving the true gap leaves the plot straight and its intercept near E_d
scan = []
for gap in (0.74, 0.78, 0.82, 0.86):
    r, _, R2 = line_fit(x, (pure + indirect(E, gap))**2)
    assert abs(r) < 0.005 and R2 > 0.999
    scan.append((gap, E_d + r, R2))


# Noisy film spectra: R squared, intercept spread, and curvature detection
def noisy_study(signal, trials=4000):
    y = (signal[:, None] * (1 + noise * rng.standard_normal((x.size, trials))))**2
    y = y / A_d**2
    slope, offset = np.polyfit(x, y, 1)
    res = y - slope * x[:, None] - offset
    R2 = 1 - np.sum(res**2, 0) / np.sum((y - y.mean(0))**2, 0)
    clean = (signal / A_d)**2
    sigma = 2 * noise * clean
    t = x / 0.1
    M = np.vstack([np.ones_like(t), t, t**2]).T / sigma[:, None]
    cov = np.linalg.inv(M.T @ M)
    z = (cov @ M.T @ (y / sigma[:, None]))[2] / np.sqrt(cov[2, 2])
    z_clean = (cov @ M.T @ (clean / sigma))[2] / np.sqrt(cov[2, 2])
    roots = -offset / slope
    return R2.mean(), roots.mean(), roots.std(), np.mean(abs(z) > 1.96), z_clean


study_pure, study_mix = noisy_study(pure), noisy_study(mixed)
assert 0.03 < study_pure[3] < 0.08 and study_mix[3] < 0.30
assert abs(study_pure[0] - study_mix[0]) < 0.005

# Optical depth of the indirect absorption at the direct edge
alpha_edge = indirect(E_d) / E_d
assert alpha_edge * d_film < depth_error < 0.1 < alpha_edge * d_crystal

# Ideal thick crystal: recover both phonon branches from noisy data
E_low = np.arange(0.790, 0.8285, 0.001)
E_up = np.arange(0.846, 0.8695, 0.001)
found = []
for _ in range(400):
    err = crystal_error / d_crystal
    a_low = indirect(E_low) + E_low * err * rng.standard_normal(E_low.size)
    a_up = indirect(E_up) + E_up * err * rng.standard_normal(E_up.size)
    r1, b1, _ = line_fit(E_low - E_d, np.sqrt(np.maximum(a_low, 0)))
    rest = a_up - (b1 * (E_up - E_d - r1))**2
    r2, b2, _ = line_fit(E_up - E_d, np.sqrt(np.maximum(rest, 0)))
    found.append((E_d + (r1 + r2) / 2, (r2 - r1) / 2, (b1 / b2)**2))
found = np.array(found)
f_mean, f_std = found.mean(0), found.std(0)
boltzmann = np.exp(-W / kT)
assert abs(f_mean[0] - E_i) < 0.002 and f_std[0] < 0.004
assert abs(f_mean[1] - W) < 0.002
assert abs(f_mean[2] / boltzmann - 1) < 0.10

# False indirect gap from purely direct data
false_root, _, false_R2 = line_fit(x, np.sqrt(pure))
assert false_root < -0.05


# Exponential tail joined smoothly to the direct edge at x = E_U/2
def tail(energy, E_U):
    return A_d * np.sqrt(E_U / 2) * np.exp((energy - E_d - E_U / 2) / E_U)


E_test = E_i + W
E_U = 0.015
tail_ratio = tail(E_test, E_U) / indirect(E_test)
E_U_limit = brentq(lambda u: tail(E_test, u) - indirect(E_test), 0.003, 0.015)
tail_root, _, tail_R2 = line_fit(E_low - E_d, np.sqrt(tail(E_low, E_U)))
assert tail_R2 > 0.95 and tail_ratio > 1


# Electron-hole attraction: Sommerfeld factor, tested by radial integration
def sommerfeld(t, rydberg):
    u = 2 * np.pi * np.sqrt(rydberg / t)
    return u / (-np.expm1(-u))


Ry_eV = sc.value("Rydberg constant times hc in eV")
Ry_x = Ry_eV * mu / n_ref**4
for t in (0.02, 0.12):
    eta = np.sqrt(Ry_x / t)
    r0, r_end = 1e-5, 400.0
    sol = solve_ivp(lambda r, u: [u[1], -(1 + 2 * eta / r) * u[0]], (r0, r_end),
                    [r0 - eta * r0**2, 1 - 2 * eta * r0], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    u_end, du_end = sol.y[:, -1]
    k_end = np.sqrt(1 + 2 * eta / r_end)
    amplitude2 = k_end * u_end**2 + du_end**2 / k_end
    assert abs(1 / amplitude2 / sommerfeld(t, Ry_x) - 1) < 2e-3
root_exc, _, R2_exc = line_fit(x, x * sommerfeld(x, Ry_x)**2)
assert R2_exc > 0.99 and root_exc < -0.05

# Two-band nonparabolicity, density of states only
kinetic = x + x**2 / (2 * E_d)
root_np, _, R2_np = line_fit(x, kinetic * (1 + x / E_d)**2)

# Carriers: Drude absorption and hole filling at the direct edge
p_cm3, m_h, mobility = 1e18, 0.8, 10.0
tau = m_h * m_e * mobility * 1e-4 / q_e
omega = E_test * q_e / hbar
plasma2 = p_cm3 * 1e6 * q_e**2 / (sc.epsilon_0 * m_h * m_e)
eps = n_ref**2 - plasma2 / (omega * (omega + 1j / tau))
alpha_free = 2 * omega * np.sqrt(eps).imag / c_light / 100
N_v = 2 * (m_h * m_e * sc.k * T / (2 * np.pi * hbar**2))**1.5 / 1e6
filling = p_cm3 / N_v * np.exp(-xl * mu / m_h / kT)

print(f"Gaps: direct {E_d:.3f} eV, indirect {E_i:.3f} eV; phonon {W*1e3:.0f} meV")
print(f"T {T:.0f} K, kT {kT*1e3:.2f} meV; N(300 K) {N:.3f}, N(100 K) {bose(100):.4f}")
print(f"n {n_ref}, reduced mass {mu:.2f} m, E_P {E_P:.1f} eV")
print(f"A_d {A_d:.4g} eV^0.5/cm; A_i {A_i:.3g} 1/(eV cm)")
print(f"State count and SI rate vs direct law: max error {count_error*100:.2f} %")
print(f"Fit window {E[0]:.2f} to {E[-1]:.2f} eV, {x.size} points")
for j in (0, 25, 50):
    print(f"  E {E[j]:.2f} eV: alpha direct {pure[j]/E[j]:.0f}, "
          f"indirect {indirect(E[j])/E[j]:.0f} 1/cm")
print(f"Clean direct only: intercept {E_d+root_pure:.4f} eV, R2 {R2_pure:.6f}")
print(f"Clean mixed: intercept {E_d+root_mix:.4f} eV, R2 {R2_mix:.6f}")
print(f"Mixed intercept minus true gap: {(E_d+root_mix-E_i)*1e3:.1f} meV")
print(f"Mean delta {mean_delta*1e3:.3f} meV; slope change Q {Q:.4f}")
print(f"Intercept error: formula {root_formula*1e3:.3f}, "
      f"dense fit {root_dense*1e3:.3f} meV")
for gap, intercept, R2 in scan:
    print(f"  True gap {gap:.2f} eV: intercept {intercept:.4f} eV, R2 {R2:.6f}")
print(f"Film noise in alpha {noise*100:.0f} % rms, 4000 spectra of each kind")
for name, s in (("direct only", study_pure), ("mixed", study_mix)):
    print(f"  {name}: mean R2 {s[0]:.4f}, intercept {E_d+s[1]:.4f} eV, "
          f"spread {s[2]*1e3:.2f} meV")
    print(f"    curvature found in {s[3]*100:.1f} %; "
          f"expected signal {s[4]:.2f} sigma")
print(f"Indirect alpha at E_d: {alpha_edge:.1f} 1/cm")
print(f"Film {d_film*1e7:.0f} nm: optical depth {alpha_edge*d_film:.5f}")
print(f"  film detection limit: depth {depth_error}, "
      f"alpha {depth_error/d_film:.0f} 1/cm")
print(f"Crystal {d_crystal*1e4:.0f} um: optical depth {alpha_edge*d_crystal:.3f}, "
      f"rms error {crystal_error}")
print(f"  fit ranges {E_low[0]:.3f}-{E_low[-1]:.3f} and "
      f"{E_up[0]:.3f}-{E_up[-1]:.3f} eV, 400 spectra")
print(f"  recovered gap {f_mean[0]:.4f} eV, spread {f_std[0]*1e3:.2f} meV")
print(f"  recovered phonon {f_mean[1]*1e3:.2f} meV, spread {f_std[1]*1e3:.2f} meV")
print(f"  squared-slope ratio {f_mean[2]:.3f}, spread {f_std[2]:.3f}; "
      f"exp(-W/kT) {boltzmann:.3f}")
print(f"Indirect plot of direct-only film data: false gap {E_d+false_root:.3f} eV, "
      f"R2 {false_R2:.4f}")
print(f"Tail energy {E_U*1e3:.0f} meV: tail/indirect at {E_test:.2f} eV "
      f"{tail_ratio:.1f}")
print(f"  tail alone in sqrt plot: false onset {E_d+tail_root:.3f} eV, "
      f"R2 {tail_R2:.4f}")
print(f"  tail equals indirect there at tail energy {E_U_limit*1e3:.2f} meV")
print(f"Exciton Rydberg {Ry_x*1e3:.2f} meV; Sommerfeld factor "
      f"{sommerfeld(xl, Ry_x):.2f} to {sommerfeld(xh, Ry_x):.2f}")
print(f"  direct only with attraction: intercept {E_d+root_exc:.3f} eV, "
      f"R2 {R2_exc:.6f}")
print(f"Nonparabolic direct only: intercept error {root_np*1e3:.2f} meV, "
      f"R2 {R2_np:.6f}")
print(f"Holes {p_cm3:.0e} 1/cm3, mass {m_h} m, mobility {mobility:.0f} cm2/Vs")
print(f"  free-carrier alpha at {E_test:.2f} eV: {alpha_free:.2f} 1/cm; "
      f"indirect {indirect(E_test)/E_test:.2f} 1/cm")
print(f"  hole filling at window start (Boltzmann): {filling*100:.1f} %")
print("PASS")
```

Running it gives:

```
Gaps: direct 0.870 eV, indirect 0.800 eV; phonon 30 meV
T 300 K, kT 25.85 meV; N(300 K) 0.456, N(100 K) 0.0317
n 5.3, reduced mass 0.40 m, E_P 2.0 eV
A_d 7.138e+04 eV^0.5/cm; A_i 1e+04 1/(eV cm)
State count and SI rate vs direct law: max error 0.02 %
Fit window 0.89 to 0.99 eV, 51 points
  E 0.89 eV: alpha direct 11342, indirect 133 1/cm
  E 0.94 eV: alpha direct 20091, indirect 328 1/cm
  E 0.99 eV: alpha direct 24977, indirect 600 1/cm
Clean direct only: intercept 0.8700 eV, R2 1.000000
Clean mixed: intercept 0.8711 eV, R2 0.999928
Mixed intercept minus true gap: 71.1 meV
Mean delta 2.586 meV; slope change Q 0.0530
Intercept error: formula 1.068, dense fit 1.068 meV
  True gap 0.74 eV: intercept 0.8709 eV, R2 0.999907
  True gap 0.78 eV: intercept 0.8711 eV, R2 0.999920
  True gap 0.82 eV: intercept 0.8710 eV, R2 0.999937
  True gap 0.86 eV: intercept 0.8708 eV, R2 0.999957
Film noise in alpha 2 % rms, 4000 spectra of each kind
  direct only: mean R2 0.9899, intercept 0.8700 eV, spread 0.83 meV
    curvature found in 5.0 %; expected signal -0.00 sigma
  mixed: mean R2 0.9901, intercept 0.8711 eV, spread 0.81 meV
    curvature found in 12.6 %; expected signal 0.74 sigma
Indirect alpha at E_d: 79.2 1/cm
Film 300 nm: optical depth 0.00238
  film detection limit: depth 0.01, alpha 333 1/cm
Crystal 100 um: optical depth 0.792, rms error 0.005
  fit ranges 0.790-0.828 and 0.846-0.869 eV, 400 spectra
  recovered gap 0.8001 eV, spread 1.06 meV
  recovered phonon 30.01 meV, spread 0.38 meV
  squared-slope ratio 0.315, spread 0.016; exp(-W/kT) 0.313
Indirect plot of direct-only film data: false gap 0.688 eV, R2 0.9726
Tail energy 15 meV: tail/indirect at 0.83 eV 15.9
  tail alone in sqrt plot: false onset 0.778 eV, R2 0.9730
  tail equals indirect there at tail energy 7.83 meV
Exciton Rydberg 6.90 meV; Sommerfeld factor 3.78 to 1.94
  direct only with attraction: intercept 0.718 eV, R2 0.999930
Nonparabolic direct only: intercept error 9.17 meV, R2 0.996069
Holes 1e+18 1/cm3, mass 0.8 m, mobility 10 cm2/Vs
  free-carrier alpha at 0.83 eV: 3.36 1/cm; indirect 19.79 1/cm
  hole filling at window start (Boltzmann): 3.8 %
PASS
```
